\section*{Path length of an electron under Bethe's stopping law}

An electron enters a solid with kinetic energy $E_0$ and is followed until its energy has fallen to $E_1$. Its path length $R$ follows from Bethe's stopping law by one integration, and the integral is an exponential integral:
\begin{equation}
R=\frac{1}{C}\left(\frac{J}{b}\right)^2\left[\mathrm{Ei}\!\left(2\ln\frac{bE_0}{J}\right)-\mathrm{Ei}\!\left(2\ln\frac{bE_1}{J}\right)\right],\qquad b=\sqrt{\mathrm e/2}.
\label{result}
\end{equation}
Here $J$ is the mean excitation energy of the solid, $C$ is a constant set by its electron density, and $\mathrm e$ is the base of natural logarithms, so that $b=$ 1.166. The derivation below fixes $b$ and $C$, carries out the integral, and then obtains the local power law of the range and the voltage dependence of the clearing dose of a thin resist.

\section*{1. Premises and conventions}

\begin{enumerate}
\item The solid is homogeneous and holds one kind of atom, with atomic number $Z$, atomic mass $M=A\,m_u$ and mass density $\rho$. Here $m_u$ is the atomic mass constant and $A$ is the relative atomic mass. The number of atoms per volume is $N=\rho/M$.
\item The electron is nonrelativistic, so $E=mv^2/2$.
\item Energy is lost to the atomic electrons. The incident electron is fast compared with them, and the first Born approximation describes each collision.
\item The electron slows down continuously: the random sequence of losses is replaced by its mean, so $E$ is a smooth, decreasing function of the path length $s$.
\item When two electrons leave a collision, the faster one is called the primary. The energy transfer $W$ therefore does not exceed $E/2$.
\end{enumerate}

The length $s$ is measured along the trajectory, with all its bends. Since no curve is shorter than the straight line between its ends, the depth reached below the surface cannot exceed $R$.

The stopping power is the positive quantity $S(E)=-dE/ds$. The strength of the Coulomb interaction is written as
\begin{equation}
\kappa=\frac{q^2}{4\pi\varepsilon_0},
\end{equation}
where $q$ is the elementary charge.

\section*{2. The stopping law}

Choose a transfer $W_c$ that is large compared with the binding energies of the atomic electrons and small compared with $E$. It divides the collisions into soft ones, with $W<W_c$, and hard ones, with $W>W_c$.

\textbf{Soft collisions.} Bethe's formula for this part, under premises 2 and 3, is
\begin{equation}
S_{\rm soft}=\frac{2\pi\kappa^2NZ}{mv^2}\ln\frac{2mv^2W_c}{J^2}
=\frac{\pi\kappa^2NZ}{E}\ln\frac{4EW_c}{J^2}.
\label{soft}
\end{equation}
The second form uses $mv^2=2E$. The quantity $\ln J$ is the average of the logarithm of the excitation energies, weighted with the oscillator strengths.

\textbf{Hard collisions.} Here the struck electron counts as free and at rest. For two identical, unpolarised electrons the cross section in the Born approximation is
\begin{equation}
\frac{d\sigma}{dW}=\frac{\pi\kappa^2}{E}\left[\frac{1}{W^2}+\frac{1}{(E-W)^2}-\frac{1}{W(E-W)}\right].
\end{equation}
The mean loss per path length is $NZ$ times the integral of $W\,d\sigma/dW$ from $W_c$ to $E/2$. With $x=W/E$ and $x_c=W_c/E$ the three terms give
\begin{equation}
\int_{x_c}^{1/2}\frac{dx}{x}=\ln\frac{1}{x_c}-\ln2,
\end{equation}
\begin{equation}
\int_{0}^{1/2}\frac{x\,dx}{(1-x)^2}=\left[\frac{1}{1-x}+\ln(1-x)\right]_0^{1/2}=1-\ln2,
\end{equation}
\begin{equation}
-\int_{0}^{1/2}\frac{dx}{1-x}=-\ln2.
\end{equation}
In the last two integrals the lower limit $x_c$ has been replaced by zero. Their integrands are finite there, so this step changes the result by terms that vanish with $x_c$. The sum is
\begin{equation}
S_{\rm hard}=\frac{\pi\kappa^2NZ}{E}\left[\ln\frac{E}{W_c}+1-3\ln2\right].
\label{hard}
\end{equation}

\textbf{Total.} When (\ref{soft}) and (\ref{hard}) are added, the arbitrary $W_c$ cancels. With $\ln4=2\ln2$ the bracket becomes
\begin{equation}
\ln\frac{4E^2}{J^2}+1-3\ln2=2\ln\frac EJ+1-\ln2=2\ln\left(\sqrt{\frac{\mathrm e}{2}}\,\frac EJ\right).
\end{equation}
The stopping law is therefore
\begin{equation}
-\frac{dE}{ds}=S(E)=\frac{C}{E}\ln\frac{bE}{J},\qquad
C=2\pi\kappa^2NZ=2\pi\kappa^2\,\frac{Z\rho}{M}.
\label{law}
\end{equation}
The constant $C$ has the dimension of energy squared per length. In practical units it is 7.85 $\rho Z/A$ keV$^2$/\textmu m, with $\rho$ in g/cm$^3$.

\section*{3. Scaled energy}

The logarithm suggests the variables
\begin{equation}
u=\frac{bE}{J},\qquad t=\ln u .
\end{equation}
In terms of $u$ the stopping power is
\begin{equation}
S=\frac{Cb}{J}\,\frac{\ln u}{u},\qquad
\frac{dS}{du}=\frac{Cb}{J}\,\frac{1-\ln u}{u^2}.
\label{scaled}
\end{equation}
For $u>1$ the stopping power is positive. It rises with energy up to $u=\mathrm e$ and falls beyond. Its maximum lies at
\begin{equation}
E_m=\frac{\mathrm e J}{b}.
\label{em}
\end{equation}
An electron that starts above $E_m$ thus loses energy at a growing rate until it has slowed to $E_m$.

\section*{4. The integral}

Let $E_0>E_1>J/b$. Then $S$ is positive over the whole interval, $E(s)$ can be inverted, and $ds=-dE/S(E)$. The path length is
\begin{equation}
R=\int_{E_1}^{E_0}\frac{dE}{S(E)}=\frac1C\int_{E_1}^{E_0}\frac{E\,dE}{\ln(bE/J)}.
\end{equation}
Insert $E=(J/b)u$. The factor $E$ and the differential $dE$ each contribute one factor $J/b$:
\begin{equation}
R=\frac1C\left(\frac Jb\right)^2\int_{u_1}^{u_0}\frac{u\,du}{\ln u}.
\label{uint}
\end{equation}
Now set $u=\mathrm e^{t}$, so that $du=\mathrm e^{t}dt$, and then $x=2t$:
\begin{equation}
\int_{u_1}^{u_0}\frac{u\,du}{\ln u}=\int_{t_1}^{t_0}\frac{\mathrm e^{2t}}{t}\,dt=\int_{2t_1}^{2t_0}\frac{\mathrm e^{x}}{x}\,dx .
\end{equation}
The factor 2 from $1/t=2/x$ cancels the factor $1/2$ from $dt=dx/2$.

The exponential integral is defined for $x>0$ by
\begin{equation}
\mathrm{Ei}(x)=\mathrm{PV}\!\int_{-\infty}^{x}\frac{\mathrm e^{y}}{y}\,dy,\qquad
\frac{d\,\mathrm{Ei}(x)}{dx}=\frac{\mathrm e^x}{x},
\end{equation}
where PV denotes the principal value at $y=0$. Both limits $2t_1$ and $2t_0$ are positive, so the integral equals $\mathrm{Ei}(2t_0)-\mathrm{Ei}(2t_1)$. Inserting this in (\ref{uint}) gives (\ref{result}).

\section*{5. Where the path has to end}

The lower limit cannot be moved down to $J/b$, that is, to $u_1=1$. For $u>1$ the inequality $\ln u\le u-1$ gives
\begin{equation}
\frac{u}{\ln u}\ge\frac{u}{u-1}>\frac{1}{u-1},
\end{equation}
and the integral of the right-hand side diverges logarithmically at $u=1$. The law (\ref{law}) would let the stopping power vanish at this energy, and the electron would need an infinite path to reach it.

An end energy must therefore be part of the definition of the range. From here on the path ends at the maximum of the stopping power, $E_1=E_m$. Then $u_1=\mathrm e$, $t_1=1$, and
\begin{equation}
R(E_0)=\frac1C\left(\frac Jb\right)^2\left[\mathrm{Ei}(2t_0)-\mathrm{Ei}(2)\right],\qquad t_0=\ln\frac{bE_0}{J}.
\label{range}
\end{equation}
This choice needs no further parameter, and it keeps the path on the side where the stopping power rises as the electron slows down.

\section*{6. High energies and the local exponent}

Repeated integration by parts gives
\begin{equation}
\int\frac{\mathrm e^x}{x}\,dx=\frac{\mathrm e^x}{x}\left(1+\frac1x+\frac{2}{x^2}\right)+6\int\frac{\mathrm e^x}{x^4}\,dx .
\label{parts}
\end{equation}
Take this between the fixed lower limit 2 and $x_0=2t_0$. By l'H\^opital's rule the remaining integral grows as $\mathrm e^{x_0}/x_0^4$, while the terms from the lower limit stay constant. Since $(J/b)^2\mathrm e^{2t_0}=E_0^2$, the range for large $t_0$ is
\begin{equation}
R=\frac{E_0^2}{2Ct_0}\left[1+\frac{1}{2t_0}+\frac{1}{2t_0^2}+O(t_0^{-3})\right].
\label{series}
\end{equation}
The leading behaviour is quadratic in energy, reduced by a logarithm.

To compare this with a power law $R\propto E_0^{\,n}$, define the local exponent as the slope in a double logarithmic plot. Because $dR/dE_0=1/S(E_0)$ at fixed $E_1$,
\begin{equation}
n(E_0)=\frac{d\ln R}{d\ln E_0}=\frac{E_0}{R\,S(E_0)}=\frac{\mathrm e^{2t_0}}{t_0\left[\mathrm{Ei}(2t_0)-\mathrm{Ei}(2)\right]}.
\label{n}
\end{equation}
Insert (\ref{series}) and $S(E_0)=Ct_0/E_0$. This gives $n$ as 2 divided by the bracket in (\ref{series}), and expansion of the reciprocal yields
\begin{equation}
n=2-\frac{1}{t_0}-\frac{1}{2t_0^2}+O(t_0^{-3}).
\label{nas}
\end{equation}
The exponent approaches 2 at high energy. It is not a constant of the material, and a fitted power law has to name the energy at which its exponent was taken.

Equation (\ref{n}) also has a direct reading. The length $E_0/S(E_0)$ is the path an electron would cover if it kept its initial loss rate until all its energy was spent. This length is $n$ times the range.

\section*{7. Energy left along the path}

The same function gives the energy at any point of the path. After a length $s$ the remaining path is $R(E_0)-s$, and this must equal the range of an electron that starts with the energy $E(s)$:
\begin{equation}
\mathrm{Ei}\!\left(2\ln\frac{bE(s)}{J}\right)=\mathrm{Ei}(2t_0)-C\left(\frac bJ\right)^2s .
\label{profile}
\end{equation}
For positive argument $\mathrm{Ei}$ increases, so (\ref{profile}) has one solution between $E_m$ and $E_0$ for each $s$ between 0 and $R$. The stopping power grows along this path. The first half of the path therefore takes up less energy than the second half.

\section*{8. Clearing dose of a thin resist}

Now let the beam cross a resist film before it enters the substrate. The film obeys (\ref{law}) with its own constants $C_r$ and $J_r$. Four further premises are used:
\begin{itemize}
\item The electrons cross the film at normal incidence and in a straight line.
\item The film thickness $h$ is so small that the loss may be taken to first order in $h$, which gives $S_r(E_0)h$ per electron.
\item The energy lost in the film stays in it, and electrons returning from the substrate are left out.
\item The resist clears at a fixed absorbed energy per volume $w_c$, which does not depend on $E_0$.
\end{itemize}
A dose $D$, defined as charge per area, brings $D/q$ electrons per area. The absorbed energy per volume is
\begin{equation}
w=\frac{D}{q}\,S_r(E_0)=\frac{D}{q}\,\frac{C_r}{E_0}\ln\frac{bE_0}{J_r}.
\end{equation}
Setting $w=w_c$ gives the clearing dose
\begin{equation}
D_c=\frac{q\,w_c}{C_r}\,\frac{E_0}{\ln(bE_0/J_r)} .
\label{dose}
\end{equation}
An electron accelerated from rest through a voltage $V$ has $E_0=qV$, so the local exponent in voltage is
\begin{equation}
\frac{d\ln D_c}{d\ln V}=1-\frac{1}{\ln(bE_0/J_r)} .
\label{m}
\end{equation}
For $bE_0>\mathrm eJ_r$ this lies between 0 and 1. The clearing dose then rises with voltage, but less than in proportion to it.

\section*{9. Numerical illustration: a silicon substrate}

Consider a model substrate of silicon atoms, with $Z=14$ and $M=$ 28.085 amu, under a beam of $E_0=$ 50 keV. The density, 2.3 g/cm$^3$, and the mean excitation energy, $J=$ 170 eV, are assumed parameters. The lengths and exponents below belong to this model.

\textbf{Constants.} Equation (\ref{law}) gives $C=$ 9.00 keV$^2$/\textmu m. The scaled initial energy is $u_0=$ 343, and its logarithm is $t_0=$ 5.84. By (\ref{em}) the path ends at $E_m=$ 0.396 keV.

\textbf{Range.} Equation (\ref{range}) gives
\begin{equation}
R=\text{26.3}\ \text{\textmu m}.
\end{equation}
The bracket of (\ref{series}), cut after its third term, gives 26.2 \textmu m, which agrees within one percent. If the path were ended at 1 keV instead of $E_m$, it would be shorter by 0.11 percent. At this beam energy the choice between these two end points thus changes the range by less than one percent.

\textbf{Exponent.} Equation (\ref{n}) gives $n=$ 1.81 at 50 keV, and the expansion (\ref{nas}) gives 1.81. At 10 keV the same model has $n=$ 1.73. The exponent thus lies between $5/3$ and $7/4$ at the lower energy and above $7/4$ at the higher one.

\textbf{Energy along the path.} Solving (\ref{profile}) at $s=R/2$ leaves the electron with 34.0 keV. The first half of the path has taken 32.0 percent of the initial energy.

\textbf{Resist.} For a model resist with an assumed mean excitation energy $J_r=$ 70 eV, (\ref{m}) gives a dose exponent of 0.851 at 50 keV. By (\ref{dose}), raising the beam energy from 25 keV to 50 keV multiplies the clearing dose by 1.79, which is less than the factor 2 in voltage.

\textbf{Role of the nonrelativistic premise.} For a kinetic energy of 50 keV, relativistic mechanics gives $mv^2/2=$ 43.5 keV, with $m$ the rest mass. Premise 2 sets this quantity equal to 50 keV, so the range above is that of the nonrelativistic Bethe law.